# Decay Time of Metastables Diffusing to Two Absorbing Plates: test program

```python
"""Decay of metastable atoms between two absorbing plates.

Result under test: tau = L^2 / (pi^2 D), about 0.51 ms for
L = 5 cm (plate gap) and D = 5000 cm^2/s (diffusion coefficient),
with density zero at both plates and no volume loss.
Also tested: inventory after a uniform start, correction for a finite
mean free path and partial wall loss, side-wall loss, volume loss.
Lengths are in cm, times in s, densities in cm^-3 unless stated.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal, eigvalsh, toeplitz
from scipy.optimize import brentq
from scipy.special import expn, jn_zeros

gap = 5.0
diffusion = 5000.0
tau = gap**2 / (np.pi**2 * diffusion)
rate = 1.0 / tau

# Finite-volume diffusion matrix, density zero on the two plate surfaces.
def plate_matrix(cells):
    h = gap / cells
    diagonal = np.full(cells, 2.0)
    diagonal[[0, -1]] = 3.0
    return diffusion * diagonal / h**2, np.full(cells - 1, -diffusion / h**2)

cells = 500
mode_rates, modes = eigh_tridiagonal(*plate_matrix(cells))
tau_numeric = 1.0 / mode_rates[0]
assert abs(tau_numeric / tau - 1) < 1e-4
assert abs(mode_rates[2] / mode_rates[0] - 9) < 1e-2
assert abs(tau * 1e3 - 0.51) < 0.005

# Inventory left after a spatially uniform start.
weights = modes.sum(axis=0)**2 / cells

def inventory_numeric(t):
    return float(np.sum(weights * np.exp(-mode_rates * t)))

def inventory_series(t):
    m = np.arange(1, 400, 2)
    return float(np.sum(8 / (m * np.pi)**2 * np.exp(-m**2 * t / tau)))

sample_times = np.array([0.1, 0.5, 1.0, 2.0]) * tau
for t in sample_times:
    assert abs(inventory_numeric(t) - inventory_series(t)) < 1e-4
assert np.max(weights[1:20:2]) < 1e-12
time_1e = brentq(lambda t: inventory_numeric(t) - np.exp(-1), 0, 2 * tau)
time_1e_formula = tau * (1 + np.log(8 / np.pi**2))
assert abs(time_1e / time_1e_formula - 1) < 1e-3
late_slope = np.log(inventory_numeric(3 * tau) / inventory_numeric(4 * tau)) / tau
assert abs(late_slope / rate - 1) < 1e-4

# Finite mean free path: model atom of 40 u at 300 K.
mass_u = 40.0
temperature = 300.0
speed = 100 * np.sqrt(8 * const.k * temperature
                      / (np.pi * mass_u * const.atomic_mass))
free_path = 3 * diffusion / speed

def wall_length(v, loss):
    return 2 * diffusion * (2 - loss) / (loss * v)

def tau_wall(v, loss):
    delta = wall_length(v, loss)
    k = brentq(lambda q: q * gap / 2 + np.arctan(q * delta) - np.pi / 2,
               0, np.pi / gap)
    return 1 / (diffusion * k**2)

# One-speed transport with isotropic scattering and diffuse wall reflection.
# A decaying mode exists when the collision kernel has largest eigenvalue 1.
def tau_kinetic(v, loss, n=300):
    path = 3 * diffusion / v
    h = gap / n
    x = (np.arange(n) + 0.5) * h

    def excess(alpha):
        s = 1 / path - alpha / v
        edge = np.arange(n) * h
        row = np.empty(n)
        row[0] = 2 * (1 - expn(2, s * h / 2)) / s
        row[1:] = (expn(2, s * (edge[1:] - h / 2))
                   - expn(2, s * (edge[1:] + h / 2))) / s
        kernel = toeplitz(row) / (2 * path)
        g = expn(2, s * x) + expn(2, s * (gap - x))
        back = (1 - loss) / (1 - 2 * (1 - loss) * expn(3, s * gap))
        kernel += back * h / (2 * path) * np.outer(g, g)
        return eigvalsh(kernel, subset_by_index=[n - 1, n - 1])[0] - 1

    return 1 / brentq(excess, 0.01 * rate, 1.3 * rate, rtol=1e-8)

kinetic_full = tau_kinetic(speed, 1.0)
kinetic_half = tau_kinetic(speed, 0.5)
kinetic_short = tau_kinetic(4 * speed, 1.0)
# The wall condition is approximate; its error is a small part of free_path.
assert abs(tau_wall(speed, 1.0) / kinetic_full - 1) < 0.03
assert abs(tau_wall(speed, 0.5) / kinetic_half - 1) < 0.03
assert abs(tau_wall(4 * speed, 1.0) / kinetic_short - 1) < 0.03
assert tau < kinetic_short < kinetic_full < kinetic_half

# Absorbing side wall of a cylindrical chamber.
radius = 15.0
side_rate = diffusion * (jn_zeros(0, 1)[0] / radius)**2
nr = 400
hr = radius / nr
face = np.arange(nr + 1) * hr
volume = (np.arange(nr) + 0.5) * hr**2
radial_diag = (face[:-1] + face[1:]) / hr
radial_diag[-1] += face[-1] / hr
radial_off = -face[1:-1] / hr / np.sqrt(volume[:-1] * volume[1:])
side_numeric = diffusion * eigh_tridiagonal(
    radial_diag / volume, radial_off, eigvals_only=True,
    select="i", select_range=(0, 0))[0]
assert abs(side_numeric / side_rate - 1) < 1e-3

# Volume losses with rough round coefficients in cm^3/s.
pressure_mtorr = 10.0
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * temperature) * 1e-6
electron_density = 1e10
metastable_density = 1e10
k_electron = 1e-7
k_gas = 1e-15
k_pair = 1e-9
electron_rate = k_electron * electron_density
gas_rate = k_gas * gas_density
pair_rate = k_pair * metastable_density
electron_limit = 0.1 * rate / k_electron

# Time integration with all three volume losses; y is density / initial density.
small = 100
d_small, o_small = plate_matrix(small)
operator = np.diag(d_small) + np.diag(o_small, 1) + np.diag(o_small, -1)

def evolve(pair):
    def change(t, y):
        return -operator @ y - (electron_rate + gas_rate) * y - pair * y**2
    out = solve_ivp(change, (0, 4 * tau), np.ones(small), method="Radau",
                    t_eval=[tau, 3 * tau, 4 * tau], rtol=1e-7, atol=1e-11)
    assert out.success
    return out.y.sum(axis=0) / small

with_pair = evolve(pair_rate)
without_pair = evolve(0.0)
slope = np.log(with_pair[1] / with_pair[2]) / tau
assert abs(slope / (rate + electron_rate + gas_rate) - 1) < 2e-3
pair_effect = 1 - with_pair[0] / without_pair[0]
assert 0 < pair_effect < 0.01
tau_electron = 1 / (rate + electron_rate)
tau_side = 1 / (rate + side_rate)

print(f"plate gap L: {gap:.1f} cm")
print(f"diffusion coefficient D: {diffusion:.0f} cm^2/s")
print(f"diffusion length L/pi: {gap / np.pi:.4f} cm")
print(f"fundamental wavenumber pi/L: {np.pi / gap:.4f} cm^-1")
print(f"fundamental decay rate: {rate:.1f} s^-1")
print(f"fundamental decay time, formula: {tau * 1e3:.4f} ms")
print(f"fundamental decay time, matrix: {tau_numeric * 1e3:.4f} ms")
print(f"third-mode decay time, formula: {tau / 9 * 1e3:.4f} ms")
print(f"third-mode decay time, matrix: {1e3 / mode_rates[2]:.4f} ms")
print(f"fundamental share of uniform start: {weights[0]:.4f}")
for t in sample_times:
    print(f"inventory left at {t * 1e3:.4f} ms: {inventory_numeric(t):.4f}")
print(f"time to 1/e of inventory, matrix: {time_1e * 1e3:.4f} ms")
print(f"time to 1/e, one-mode formula: {time_1e_formula * 1e3:.4f} ms")
print(f"model atom mass: {mass_u:.0f} u")
print(f"gas temperature: {temperature:.0f} K")
print(f"mean thermal speed: {speed:.0f} cm/s")
print(f"mean free path 3D/v: {free_path:.3f} cm")
print(f"mean free path / gap: {free_path / gap:.3f}")
for loss, kinetic in ((1.0, kinetic_full), (0.5, kinetic_half)):
    print(f"wall loss probability: {loss:.1f}")
    print(f"  wall length delta: {wall_length(speed, loss):.3f} cm")
    print(f"  decay time, wall condition: {tau_wall(speed, loss) * 1e3:.3f} ms")
    print(f"  decay time, kinetic: {kinetic * 1e3:.3f} ms")
    print(f"  kinetic / ideal decay time: {kinetic / tau:.3f}")
print(f"kinetic / ideal, free path 4 times shorter (last digit not converged): {kinetic_short / tau:.3f}")
print(f"side-wall radius: {radius:.0f} cm")
print(f"side-wall loss rate: {side_rate:.1f} s^-1")
print(f"ideal decay time with side wall: {tau_side * 1e3:.3f} ms")
print(f"gas pressure: {pressure_mtorr:.0f} mTorr")
print(f"gas density: {gas_density:.2e} cm^-3")
print(f"electron density: {electron_density:.0e} cm^-3")
print(f"initial metastable density: {metastable_density:.0e} cm^-3")
print(f"electron quenching coefficient: {k_electron:.0e} cm^3/s")
print(f"gas quenching coefficient: {k_gas:.0e} cm^3/s")
print(f"pair-loss coefficient: {k_pair:.0e} cm^3/s")
print(f"electron quenching rate: {electron_rate:.0f} s^-1")
print(f"gas quenching rate: {gas_rate:.2f} s^-1")
print(f"initial pair-loss rate: {pair_rate:.0f} s^-1")
print(f"decay time with electron quenching: {tau_electron * 1e3:.3f} ms")
print(f"electron density for 10% of diffusion rate: {electron_limit:.2e} cm^-3")
print(f"inventory lowered by pair loss at tau: {100 * pair_effect:.2f} %")
print("no test failed")
```

It prints:

```
plate gap L: 5.0 cm
diffusion coefficient D: 5000 cm^2/s
diffusion length L/pi: 1.5915 cm
fundamental wavenumber pi/L: 0.6283 cm^-1
fundamental decay rate: 1973.9 s^-1
fundamental decay time, formula: 0.5066 ms
fundamental decay time, matrix: 0.5066 ms
third-mode decay time, formula: 0.0563 ms
third-mode decay time, matrix: 0.0563 ms
fundamental share of uniform start: 0.8106
inventory left at 0.0507 ms: 0.7728
inventory left at 0.2533 ms: 0.4926
inventory left at 0.5066 ms: 0.2982
inventory left at 1.0132 ms: 0.1097
time to 1/e of inventory, matrix: 0.4003 ms
time to 1/e, one-mode formula: 0.4002 ms
model atom mass: 40 u
gas temperature: 300 K
mean thermal speed: 39849 cm/s
mean free path 3D/v: 0.376 cm
mean free path / gap: 0.075
wall loss probability: 1.0
  wall length delta: 0.251 cm
  decay time, wall condition: 0.613 ms
  decay time, kinetic: 0.619 ms
  kinetic / ideal decay time: 1.221
wall loss probability: 0.5
  wall length delta: 0.753 cm
  decay time, wall condition: 0.841 ms
  decay time, kinetic: 0.849 ms
  kinetic / ideal decay time: 1.677
kinetic / ideal, free path 4 times shorter (last digit not converged): 1.051
side-wall radius: 15 cm
side-wall loss rate: 128.5 s^-1
ideal decay time with side wall: 0.476 ms
gas pressure: 10 mTorr
gas density: 3.22e+14 cm^-3
electron density: 1e+10 cm^-3
initial metastable density: 1e+10 cm^-3
electron quenching coefficient: 1e-07 cm^3/s
gas quenching coefficient: 1e-15 cm^3/s
pair-loss coefficient: 1e-09 cm^3/s
electron quenching rate: 1000 s^-1
gas quenching rate: 0.32 s^-1
initial pair-loss rate: 10 s^-1
decay time with electron quenching: 0.336 ms
electron density for 10% of diffusion rate: 1.97e+09 cm^-3
inventory lowered by pair loss at tau: 0.28 %
no test failed
```
